# Power laws and asymmetry at higher-order saddles

## Premises and conventions

I consider one band $\varepsilon(k_x,k_y)$ in two dimensions, with wave vector and energy measured from a critical point. The density of states per area and per spin is

$$g(E)=\int\frac{d^2k}{(2\pi)^2}\,\delta\big(E-\varepsilon(\mathbf k)\big).$$

My main premise is a scaling property: there are exponents $\mu,\nu>0$ such that, for every $\lambda>0$,

$$\varepsilon(\lambda^{\mu}k_x,\lambda^{\nu}k_y)=\lambda\,\varepsilon(k_x,k_y).$$

I extend this form over the whole $k$ plane. The second premise is that $g(1)$ and $g(-1)$, in any fixed energy unit, are finite. I check this for each dispersion below.

## The exponent from scaling

For $E\neq0$ I measure energies in the chosen unit and substitute $k_x=|E|^{\mu}X$, $k_y=|E|^{\nu}Y$. The area element becomes $|E|^{\mu+\nu}dX\,dY$. The scaling property gives $\varepsilon(\mathbf k)=|E|\,\varepsilon(X,Y)$, so

$$\delta\big(E-\varepsilon(\mathbf k)\big)=\delta\big(|E|\,[\operatorname{sgn}E-\varepsilon(X,Y)]\big)=\frac{1}{|E|}\,\delta\big(\operatorname{sgn}E-\varepsilon(X,Y)\big).$$

Collecting the powers,

$$g(E)=C_\pm|E|^{\mu+\nu-1},\qquad C_\pm=g(\pm1),$$

where the upper sign belongs to $E>0$. The density diverges at $E=0$ when $\mu+\nu<1$ and $C_\pm$ are finite and nonzero. The exponent is the same on both sides. The amplitudes come from different contours, $\varepsilon=+1$ and $\varepsilon=-1$, so scaling alone does not make them equal.

The finiteness premise matters. For the ordinary saddle $k_x^2-k_y^2$ I have $\mu=\nu=1/2$ and exponent zero. Integrating the delta function over $k_x$ leaves $\int_{-L}^{L}dy/\sqrt{1+y^2}=2\,\mathrm{arsinh}\,L$ at $E=1$. This has no finite limit as $L\to\infty$, so the power-law statement does not cover that saddle.

## Quadratic against quartic

Let

$$\varepsilon=Ak_x^2-Bk_y^4,\qquad A,B>0.$$

Here $\mu=1/2$ and $\nu=1/4$, so the exponent is $-1/4$. For the amplitudes I do the $k_x$ integral first. At fixed $k_y$ the delta function has roots $k_x=\pm\sqrt{(E+Bk_y^4)/A}$ if $E+Bk_y^4>0$. At each root $|\partial\varepsilon/\partial k_x|=2\sqrt{A(E+Bk_y^4)}$. The two roots together give

$$g(E)=\frac{1}{4\pi^2\sqrt A}\int_{E+Bk_y^4>0}\frac{dk_y}{\sqrt{E+Bk_y^4}}.$$

With $k_y=(|E|/B)^{1/4}y$ this becomes

$$g(E)=\frac{I_\pm}{4\pi^2A^{1/2}B^{1/4}}\,|E|^{-1/4},$$

$$I_+=2\int_0^\infty\frac{dy}{\sqrt{1+y^4}},\qquad I_-=2\int_1^\infty\frac{dy}{\sqrt{y^4-1}}.$$

Both integrands fall as $y^{-2}$ at large $y$, and the inverse square root at $y=1$ is integrable. Both amplitudes are therefore finite.

I write $\mathrm B(p,q)=\Gamma(p)\Gamma(q)/\Gamma(p+q)$ for the beta function. In $I_+$ I set $z=y^4$:

$$I_+=\frac12\int_0^\infty z^{-3/4}(1+z)^{-1/2}dz=\frac12\,\mathrm B\left(\tfrac14,\tfrac14\right).$$

In $I_-$ I set $y=z^{-1/4}$, which maps $y>1$ to $0<z<1$:

$$I_-=\frac12\int_0^1z^{-3/4}(1-z)^{-1/2}dz=\frac12\,\mathrm B\left(\tfrac14,\tfrac12\right).$$

The values are $I_+=$ 3.7081 and $I_-=$ 2.6221. Their ratio follows from the reflection formula $\Gamma(p)\Gamma(1-p)=\pi/\sin\pi p$:

$$\frac{C_+}{C_-}=\frac{\Gamma(1/4)\Gamma(3/4)}{\Gamma(1/2)^2}=\frac{1}{\sin(\pi/4)}=\sqrt2.$$

The larger amplitude lies on the side towards which the quadratic direction curves. Reversing the sign of the whole dispersion exchanges the two sides and inverts the ratio.

### A check by counting states

I can avoid the delta function by measuring areas. With $A=B=1$, the region $0<\varepsilon<1$ has area

$$4\int_0^\infty\left(\sqrt{1+y^4}-y^2\right)dy.$$

This area must equal $4\pi^2\int_0^1g\,dE$. Since $\int_0^1E^{-1/4}dE=4/3$, the required value is $4I_+/3$. Numerical integration of the area confirms it. The region $-1<\varepsilon<0$ has area

$$4\int_0^1y^2dy+4\int_1^\infty\left(y^2-\sqrt{y^4-1}\right)dy,$$

and numerical integration gives $4I_-/3$, as it must.

### The singular part is local

I cut the plane to a strip $|k_y|<\Lambda$ and take $|E|\le B\Lambda^4/2$. Outside the strip $E+Bk_y^4\ge Bk_y^4/2$, so the part removed from $g$ is at most

$$\frac{2}{4\pi^2\sqrt A}\int_\Lambda^\infty\frac{\sqrt2\,dk_y}{\sqrt B\,k_y^2}=\frac{\sqrt2}{2\pi^2\sqrt{AB}\,\Lambda}.$$

This bound does not depend on $E$. Inside the strip the contour satisfies $Ak_x^2=E+Bk_y^4\le3B\Lambda^4/2$, so $k_x$ is bounded too. The divergence and both its amplitudes therefore come from a finite patch around the critical point.

## Quadratic plus cubic

Next I take

$$\varepsilon=Ak_x^2+Bk_y^3,\qquad A,B>0.$$

This is a degenerate critical point at which a saddle and a minimum merge. To see this I add $-\eta k_y$ with $\eta>0$. The critical points then lie at $k_x=0$, $k_y=\pm\sqrt{\eta/3B}$, where the second derivative along $k_y$ is $6Bk_y$. The upper point is a minimum, the lower one a saddle, and they meet as $\eta\to0$.

The scaling exponents are $\mu=1/2$ and $\nu=1/3$, so $g\propto|E|^{-1/6}$. The same $k_x$ integration, followed by $k_y=(|E|/B)^{1/3}y$, gives

$$g(E)=\frac{J_\pm}{4\pi^2A^{1/2}B^{1/3}}|E|^{-1/6},$$

$$J_+=\int_{-\infty}^{1}\frac{dy}{\sqrt{1-y^3}},\qquad J_-=\int_1^\infty\frac{dy}{\sqrt{y^3-1}}.$$

In $J_-$ I have reversed the sign of $y$. The tails fall as $|y|^{-3/2}$ and the endpoint singularities are inverse square roots, so both integrals converge.

I split $J_+$ at $y=0$. With $z=|y|^3$ on each piece,

$$J_+=\frac13\,\mathrm B\left(\tfrac13,\tfrac16\right)+\frac13\,\mathrm B\left(\tfrac13,\tfrac12\right).$$

With $y=z^{-1/3}$ in the other integral,

$$J_-=\frac13\,\mathrm B\left(\tfrac16,\tfrac12\right).$$

I divide the two pieces of $J_+$ by $J_-$ separately. The first gives

$$\frac{\Gamma(1/3)\Gamma(2/3)}{\Gamma(1/2)^2}=\frac{1}{\sin(\pi/3)}=\frac{2}{\sqrt3},$$

and the second gives

$$\frac{\Gamma(1/3)\Gamma(2/3)}{\Gamma(1/6)\Gamma(5/6)}=\frac{\sin(\pi/6)}{\sin(\pi/3)}=\frac{1}{\sqrt3}.$$

Their sum is $C_+/C_-=\sqrt3$. Changing the sign of $B$ merely reflects $k_y$ and leaves this ratio unchanged.

## The monkey saddle

The third dispersion is

$$\varepsilon=D(k_x^3-3k_xk_y^2)=Dk^3\cos3\theta,\qquad D>0,$$

with polar coordinates $k,\theta$. Now $\mu=\nu=1/3$ and the exponent is $-1/3$. Since $\varepsilon(-\mathbf k)=-\varepsilon(\mathbf k)$, the substitution $\mathbf k\to-\mathbf k$ in the definition of $g$ gives $g(-E)=g(E)$. Hence $C_+/C_-=1$, provided the amplitude is finite.

For $E>0$ the contour exists where $\cos3\theta>0$. The radial integral at such an angle is

$$\frac{k}{3Dk^2\cos3\theta}\bigg|_{k^3=E/(D\cos3\theta)}=\frac{E^{-1/3}}{3D^{2/3}}(\cos3\theta)^{-2/3}.$$

There are three sectors with $\cos3\theta>0$. With $\phi=3\theta$ in each, the angular integral is

$$3\cdot\frac13\int_{-\pi/2}^{\pi/2}(\cos\phi)^{-2/3}d\phi=\mathrm B\left(\tfrac16,\tfrac12\right).$$

The result is finite:

$$g(E)=\frac{\mathrm B(1/6,1/2)}{12\pi^2D^{2/3}}|E|^{-1/3}.$$

The three results together are:

| Dispersion | Exponent of $\lvert E\rvert$ | $C_+/C_-$ |
|---|---|---|
| $Ak_x^2-Bk_y^4$ | $-1/4$ | $\sqrt2$ |
| $Ak_x^2+Bk_y^3$ | $-1/6$ | $\sqrt3$ |
| $D(k_x^3-3k_xk_y^2)$ | $-1/3$ | $1$ |

## A kagome M point with vanishing curvature

For the setting of the kagome M point in CsV$_3$Sb$_5$ I use a model layer with one orbital per site. Its parameters and results are the model's, not those of CsV$_3$Sb$_5$.

The three sublattices are A, B and C. With lattice constant $a$, the vectors from A to B, B to C and C to A are

$$\mathbf d_3=\frac a2(1,0),\quad \mathbf d_1=\frac a2\left(-\frac12,\frac{\sqrt3}{2}\right),\quad \mathbf d_2=\frac a2\left(-\frac12,-\frac{\sqrt3}{2}\right).$$

The nearest-neighbour matrix element is $-t$ with $t>0$. I also include a matrix element $-s$ between opposite corners of each hexagon, which are sites of the same sublattice. The corresponding separations are $\pm2\mathbf d_1$ for A, $\pm2\mathbf d_2$ for B and $\pm2\mathbf d_3$ for C. On-site energies are zero, the orbitals are orthonormal, and the Bloch phases use the actual site positions.

I expand around the M point $\mathbf k_M=(0,2\pi/\sqrt3a)$, with $\mathbf k=\mathbf k_M+\mathbf q$ and

$$u=\frac{q_xa}{2},\qquad v=\frac{\sqrt3\,q_ya}{4}.$$

The phases $\mathbf k\cdot\mathbf d_i$ are $\pi/2-u/2+v$, $-\pi/2-u/2-v$ and $u$ for $i=1,2,3$. The Hamiltonian elements become

$$H_{AA}=2s\cos(u-2v),\quad H_{BB}=2s\cos(u+2v),\quad H_{CC}=-2s\cos2u,$$

$$H_{AB}=-2t\cos u,\quad H_{AC}=2t\sin\left(\tfrac u2+v\right),\quad H_{BC}=-2t\sin\left(\tfrac u2-v\right).$$

At M the orbital on C decouples and has energy $-2s$. The other levels are $2s-2t$ and $2s+2t$. For $0<s<t/2$ the C level is the middle one and is nondegenerate, so its band is analytic near M.

Exchanging A and B turns $H(u,v)$ into $H(-u,v)$. Exchanging them and also reversing the sign of the C orbital turns it into $H(u,-v)$. The band is therefore even in $u$ and in $v$ separately.

### The flat direction

At $v=0$ the C orbital couples only to $(A-B)/\sqrt2$. The energy $E_b$ of the band obeys

$$(-2s\cos2u-E_b)\,[2(s+t)\cos u-E_b]=4t^2(1-\cos u).$$

I insert $E_b=-2s+c_2u^2+c_4u^4+\dots$. The terms of order $u^2$ give $(4s-c_2)(2t+4s)=2t^2$, or

$$c_2=4s-\frac{t^2}{t+2s}.$$

The curvature vanishes when $8s^2+4st-t^2=0$, whose positive root is

$$s=\frac{\sqrt3-1}{4}\,t.$$

This root satisfies $s<t/2$. At this value the terms of order $u^4$ are

$$-\left(\frac{4s}{3}+c_4\right)(2t+4s)-4s(s+t)=-\frac{t^2}{6}.$$

I use $4s(2t+4s)=2t^2$, $4s(s+t)=\sqrt3\,t^2/2$ and $2t+4s=(1+\sqrt3)t$. They give $c_4=-t/2$.

### The curved direction

At $u=0$ the C orbital couples only to $(A+B)/\sqrt2$, and

$$(-2s-E_b)\,[2s\cos2v-2t-E_b]=8t^2\sin^2v.$$

With $E_b=-2s+b_2v^2+\dots$, the lowest order gives

$$b_2=\frac{4t^2}{t-2s}=\frac{4(3+\sqrt3)}{3}\,t.$$

In terms of $\mathbf q$ the leading band is

$$\varepsilon=E_b+2s\simeq Aq_y^2-Bq_x^4,\qquad A=\frac{3+\sqrt3}{4}\,ta^2,\qquad B=\frac{ta^4}{32}.$$

To see why these terms lead, I scale $q_x$ by $\lambda^{1/4}$ and $q_y$ by $\lambda^{1/2}$. A term $q_x^mq_y^n$ then scales as $\lambda^{m/4+n/2}$. Since $m$ and $n$ are even and the $q_x^2$ term is zero, each remaining term scales at least as fast as $\lambda^{3/2}$. Divided by $\lambda$, it vanishes as $\lambda\to0$. This is the quadratic-quartic form, with $q_y$ in the role of $k_x$ and $q_x$ in that of $k_y$.

### Numbers

The zone has three M points, related by threefold rotation, and the cell area is $\sqrt3a^2/2$. I use the leading form at each point, without the background from the rest of the zone. Multiplying its density by three and by the cell area gives the density per cell and per spin,

$$G_\pm(E)=\frac{\kappa I_\pm}{t}\left(\frac{t}{|E|}\right)^{1/4},\qquad \kappa=\frac{3\sqrt3\,2^{1/4}}{2\pi^2\sqrt{3+\sqrt3}}.$$

The lattice constant has cancelled. I take an assumed hopping $t=$ 0.5 eV. The curvature then vanishes at $s=$ 0.0915 eV, and the singularity sits at $-2s=$ −0.183 eV. With $|E|$ measured from there, the model gives:

| $\lvert E\rvert$ (meV) | $G_+$ (states per eV, cell and spin) | $G_-$ (same unit) |
|---|---|---|
| 1 | 5.05 | 3.57 |
| 16 | 2.52 | 1.78 |

Moving sixteen times farther from the singularity halves each density, as the exponent $-1/4$ requires. In each row the upper side exceeds the lower by the factor $\sqrt2$.

Integrating $|E|^{-1/4}$ from zero to $W$ gives $4W^{3/4}/3$. The window within $W=$ 16 meV on either side therefore holds

$$N=\frac{4W}{3}\,[G_+(W)+G_-(W)],$$

which is 0.0919 states per cell and per spin. A fraction $\sqrt2/(1+\sqrt2)=$ 0.586 of them lies above the singularity.